\section*{Inverse-square tail of the growth enhancement beside a long mask stripe}

\section{What symmetry and dimensions allow}

A flat wafer consumes a precursor that reaches it by diffusion through still gas. The diffusion coefficient is $D$, and the surface reaction has first-order rate constant $k$, a velocity. Their ratio $L=D/k$ is a length. A long mask stripe, $|x|<a$ with width $w=2a$, consumes nothing, so the growth beside it is enhanced. Let $E(x)$ be the growth rate on the open surface divided by its value far away, minus one. It is tempting to write $E\propto e^{-x/L}$, because $L$ is the length built from $D$ and $k$. A length scale alone, however, does not imply an exponential.

Let $u(x,z)$ be the relative disturbance of the concentration at height $z$. In steady diffusion with constant $D$ it is harmonic, and on the open surface it obeys $u=L\,\partial_z u$ (derived below). At a distance $r\gg L$ the right side is of order $(L/r)u$, so to leading order $u$ vanishes on the surface. If the gas layer is unbounded, no length remains in this far problem. Its decaying solutions are $r^{-m}\sin m\theta$, with $\theta$ measured from the surface. The slowest, $m=1$, is even in $x$, as the stripe requires:
\begin{equation}
u\simeq B\,\frac{z}{x^2+z^2},\qquad
E=u(x,0)=L\,\partial_zu\big|_{z=0}\simeq\frac{LB}{x^2}.
\end{equation}
Since $E$ is dimensionless, $LB$ is an area. It remains to find this area and to show that it is not zero.

\section{Counter-example: a 100 µm stripe}

\subsection{The model}

The concentration $n$ obeys $\nabla^2n=0$ for $0<z<H$, where $H$ is the boundary-layer thickness, and is held fixed at $z=H$. At $z=0$, $D\,\partial_zn=kn$ on the open surface and $\partial_zn=0$ on the mask. There is no flow across the stripe, no gas reaction and no surface migration. Without a mask, $n=n_{\rm far}(1+z/L)$. With it, write
\begin{equation}
n=n_{\rm far}\,(1+z/L+u).
\end{equation}
On the open surface $\partial_zn=n/L$ gives $1/L+\partial_zu=(1+u)/L$, hence $\partial_zu=u/L$. On the mask $\partial_zu=-1/L$. Growth is proportional to $n$, so $E=u(x,0)$ on the open surface.

With $v=n/n_{\rm far}=1+u$ at $z=0$, both conditions read
\begin{equation}
\partial_zu-\frac{u}{L}=-s,\qquad
s=\begin{cases}v/L&\text{mask}\\0&\text{open.}\end{cases}
\end{equation}
On the mask the left side is indeed $-1/L-u/L=-v/L$. The mask thus acts as a source on a uniformly reactive surface.

\subsection{The surface response}

Let $H\to\infty$ at fixed $n_{\rm far}$, that is, at fixed supply flux. A Fourier component along $x$ decays upward as $e^{-|q|z}$, so $-|q|\hat u-\hat u/L=-\hat s$ and
\begin{equation}
\hat u(q,0)=\frac{\hat s(q)}{|q|+1/L}.
\end{equation}
The response to a unit line source is therefore
\begin{align}
G(x)&=\frac1\pi\int_0^\infty\frac{\cos qx}{q+1/L}\,dq
=\frac1\pi\int_0^\infty\!dh\,e^{-h/L}\int_0^\infty\!dq\,e^{-hq}\cos qx\notag\\
&=\frac1\pi\int_0^\infty\frac{h\,e^{-h/L}}{h^2+x^2}\,dh .
\end{align}
The second form uses $1/(q+1/L)=\int_0^\infty e^{-h(q+1/L)}dh$. For $x\ne0$ the exchange of integrals is justified by inserting $e^{-\epsilon q}$ and letting $\epsilon\to0$. With $h=Lp$ and $t=|x|/L$,
\begin{equation}
G=\frac{g(t)}{\pi},\qquad g(t)=\int_0^\infty\frac{p\,e^{-p}}{p^2+t^2}\,dp .
\end{equation}
Each term $h/(h^2+x^2)$ is the surface field of an image line dipole at depth $h$ below the surface. The exponential $e^{-h/L}$ sits in this depth, not in the distance $x$.

Summing over the mask gives
\begin{equation}
u(x,0)=\frac1L\int_{-a}^{a}G(x-x')\,v(x')\,dx'. \label{eq:u}
\end{equation}
For $x$ on the mask, where $u=v-1$, this is an integral equation for $v$.

\subsection{Numbers}

Take $L=20$ µm, $w=100$ µm and $H=5000$ µm. Solving the integral equation gives $v=4.09$ at the mask centre and
\begin{equation}
W\equiv\int_{-a}^{a}v\,dx=365.6\ \text{µm}.
\end{equation}
A separate finite-volume solution for $n$, with the original boundary conditions and finite $H$, gives 365.7 µm. The far law proved below is $C/x^2$ with
\begin{equation}
C=\frac{LW}{\pi}=\frac{20\times365.6}{\pi}\ \text{µm}^2=2327\ \text{µm}^2 .
\end{equation}
The table gives $E$ in per cent. Its last column is the exponential $(w/2L)\,e^{-(x-a)/L}$, which carries the same total extra material as the true solution for $H\to\infty$.

\begin{center}
\begin{tabular}{rrrrr}
$x$ (µm) & $H\to\infty$ & $H=5000$ µm & $C/x^2$ & exponential\\
70 & 51.5 & 51.5 & 47.5 & 92\\
100 & 23.7 & 23.7 & 23.3 & 20.5\\
300 & 2.58 & 2.58 & 2.59 & $9.3\times10^{-4}$\\
1000 & 0.233 & 0.225 & 0.233 & $5.9\times10^{-19}$\\
3000 & 0.0259 & 0.0194 & 0.0259 & $2.2\times10^{-62}$
\end{tabular}
\end{center}

At 100 µm the exponential is of the right size; at 300 µm it is too small by a factor of nearly 3000. The local decay length $-E/E'$ is 30 µm at $x=70$ µm, 48 µm at 100 µm and 150 µm at 300 µm. It approaches $x/2$, as differentiating $C/x^2$ requires. An exponential fitted in this tail therefore returns a length set by the place of the fit, not by $D/k$.

\section{The general statement and its proof}

For any stripe width and any $L>0$, in this model with $H\to\infty$,
\begin{equation}
\lim_{|x|\to\infty}x^2E(x)=C=\frac{LW}{\pi},\qquad W\ge w>0. \label{eq:law}
\end{equation}

\emph{The source is positive.} The kernel $G$ is positive. Since $\int_{-\infty}^{\infty}h/(h^2+x^2)\,dx=\pi$, its total weight is $\int G\,dx=\int_0^\infty e^{-h/L}dh=L$. The mask holds a part of this weight, so $L^{-1}\int_{-a}^aG(x-x')\,dx'\le\rho<1$ for every $x$ on it. Iterating $v=1+L^{-1}\int Gv$ from $v=1$ therefore converges to the unique bounded solution. Every added term is positive, so $1\le v\le1/(1-\rho)$ and $W\ge w$.

\emph{The kernel is bounded on both sides.} From
\begin{equation}
\frac1{p^2+t^2}=\frac1{t^2}-\frac{p^2}{t^2(p^2+t^2)}>\frac1{t^2}-\frac{p^2}{t^4},
\end{equation}
together with $\int_0^\infty pe^{-p}dp=1$ and $\int_0^\infty p^3e^{-p}dp=6$,
\begin{equation}
\frac1{t^2}-\frac6{t^4}<g(t)<\frac1{t^2}.
\end{equation}

\emph{The tail follows.} For $|x|>a$, the distance to a mask point lies between $|x|-a$ and $|x|+a$. Inserting the bounds in (\ref{eq:u}) gives
\begin{equation}
C\left[\frac1{(|x|+a)^2}-\frac{6L^2}{(|x|-a)^4}\right]<E(x)<\frac{C}{(|x|-a)^2}.
\end{equation}
Multiplying by $x^2$ and letting $|x|\to\infty$ proves (\ref{eq:law}). $\square$

The next order shows when the law sets in. The source is even in $x'$, so the linear term of $(x-x')^{-2}=x^{-2}(1+2x'/x+3x'^2/x^2+\dots)$ integrates to zero, and
\begin{equation}
E=\frac{C}{x^2}\left[1+\frac{3\langle x'^2\rangle-6L^2}{x^2}+\dots\right],
\end{equation}
where the average over the mask is weighted by $v$. The two corrections have opposite signs. In the example $6L^2/x^2$ is 6\% at 200 µm, yet $E$ and $C/x^2$ there differ by 0.1\%: the width term, 5.6\% with $\langle x'^2\rangle=746$ µm$^2$, nearly cancels the reaction-length term, and the higher orders offset most of the remaining $-0.4\%$. This early agreement belongs to these values of $w$ and $L$. The general condition is $x\gg L$ and $x\gg a$.

\subsection{Narrow and wide stripes}

For $w\ll L$ the mask holds little of the kernel's weight, so $\rho\to0$, $v\to1$ and $C\to Lw/\pi$.

For $w\gg L$ the open surface acts to leading order as a perfect absorber. Then $\phi=Ln/n_{\rm far}$ is harmonic, vanishes for $|x|>a$, has $\partial_z\phi=0$ for $|x|<a$, and tends to $z$ far above. The solution is $\phi=\operatorname{Re}\sqrt{a^2-(x+iz)^2}$: at $z=0$ the root is real on the mask and imaginary outside it. Hence
\begin{equation}
v=\frac{\sqrt{a^2-x^2}}L,\qquad W=\frac{\pi a^2}{2L},\qquad C\to\frac{a^2}{2}=\frac{w^2}{8}.
\end{equation}
The tail of a wide stripe thus carries no information on $k$ at leading order. Numerically, $C$ differs from $w^2/8$ by 7.3\% at $w=100L$ and by 1.0\% at $w=1000L$. The example has $w=5L$. The two limits would give 637 and 1250 µm$^2$, both far below 2327 µm$^2$, so neither serves there.

\subsection{How much material the tail holds}

Integrating (\ref{eq:u}) over all $x$, with $\int G\,dx=L$, gives $\int u\,dx=W$. The mask contributes $\int_{-a}^a(v-1)\,dx=W-w$. The open surface therefore receives
\begin{equation}
\int_{\rm open}E\,dx=w ,
\end{equation}
which is the material the mask refused. The share found beyond a far distance $X$, on both sides together, is $2C/(Xw)$. At $X=300$ µm this is $2\times2327/(300\times100)=15.5\%$. With $H=5000$ µm the share, still relative to $w$, is 14.1\%. The exponential would leave $3.7\times10^{-4}\%$ there.

\section{A layer of finite thickness}

At finite $H$, $u$ must vanish at $z=H$. For $x>a$ it is a sum of modes $e^{-\kappa x}\sin\kappa(H-z)$. The condition $\partial_zu=u/L$ at $z=0$ reads $-\kappa\cos\kappa H=\sin(\kappa H)/L$, or
\begin{equation}
\tan\kappa H=-\kappa L .
\end{equation}
The lowest root has $\pi/2<\kappa H<\pi$. Its mode is positive across the layer. So is $u$: being harmonic, and zero at the top and far away, it could have a negative minimum only on the surface. There $\partial_zu\ge0$ would be needed, but both surface conditions would make $\partial_zu$ negative. The modes are orthogonal in $z$, so the amplitude of the lowest one is set by its overlap with $u$, which is not zero. The final decay is thus exponential, with these lengths:
\begin{itemize}
\item For $H\gg L$, put $\kappa H=\pi-\delta$. Then $\delta\simeq\kappa L$, and $1/\kappa\simeq(H+L)/\pi$.
\item For $H\ll L$, $\kappa H\to\pi/2$, and $1/\kappa\to2H/\pi$.
\item The length equals $L$ when $\tan(H/L)=-1$, that is, at $H=3\pi L/4$.
\end{itemize}
For the example the formula gives 1598 µm, and the finite-volume solution 1599 µm: eighty times $D/k$.

The passage from power to exponential can be found for $H\gg L$ and $L\ll x\ll H^2/L$. (Farther out, the small difference between the decay lengths $H/\pi$ and $(H+L)/\pi$ builds up.) In the response $|q|$ is replaced by $Q=q\coth qH$, because $\hat u\propto\sinh q(H-z)$. Expand $1/(Q+1/L)=L-L^2Q+\dots$. The constant $L$ acts at the source point alone. For the second term use $Q=q+2q\sum_{m\ge1}e^{-2mHq}$ for $q>0$ and $\int_0^\infty qe^{-cq}\cos qx\,dq=\operatorname{Re}(c-ix)^{-2}$. The terms $m$ and $-m$ have equal real parts, so
\begin{equation}
G\simeq-\frac{L^2}{\pi}\sum_{m=-\infty}^{\infty}\frac1{(2mH-ix)^2}
=\frac{L^2}{\pi x^2}\left(\frac{y}{\sinh y}\right)^2,\qquad y=\frac{\pi x}{2H},
\end{equation}
by $\sum_m(m+b)^{-2}=\pi^2/\sin^2\pi b$. The inverse-square law therefore holds for $L,a\ll x\ll H$. The factor is 0.997 at 300 µm and 0.968 at 1000 µm.

\section{The model beside a real reactor}

The example is meant to resemble GaAs growth from a gallium precursor in hydrogen at 760 Torr and 900 K, with $D=2$ cm$^2$/s. All these values, and $L$ and $H$, are rough. They imply $k=D/L=10$ m/s. For a molecule of 85 atomic mass units the mean speed is $\bar c=470$ m/s, and $k=(\bar c/4)\,\sigma/(1-\sigma/2)$ gives a sticking probability $\sigma=0.08$. The molecular free path, estimated as $3D/\bar c$, is 6\% of $L$, so diffusion theory is usable but not precise close to the mask edge. At lower pressure $D$, and with it $L$ at fixed $k$, grows as the inverse pressure. At 76 Torr $L$ would be 200 µm, and with $H$ held at 5000 µm little room would remain for the power law.

Flow and gas cooling are neglected. The farther the disturbance spreads, the faster the flow and the cooler the gas it meets. For a flow of 0.2 m/s at the top of the layer, the shear is $\gamma=40$ s$^{-1}$. The Péclet number for flow across the stripe, $\gamma x^2/D$, is 0.02 at 300 µm and 0.2 at 1000 µm. It reaches 0.5 at 1600 µm, so the final decay length of 1598 µm belongs to still gas: this shear across the stripe lengthens it to about 2400 µm downstream and shortens it to about 1100 µm upstream. If the gas cools linearly to 400 K at $z=H$ and $D\propto T^{1.75}$, $D$ falls by 6\% over a height of 300 µm and by 19\% over 1000 µm. At fixed pressure the cooler gas is denser, so the coefficient of the mole-fraction gradient goes as $T^{0.75}$ and falls by only 2.5\% and 8.5\%. None of these figures is the change in $E$. For a line source in the 5000 µm layer, the shear changes the tail by $+0.5\%$ downstream and $-0.7\%$ upstream at 300 µm, and by $+5\%$ and $-7\%$ at 1000 µm. Cooling raises it by less than 1\% out to 1600 µm with either power of $T$: at first order a coefficient that falls linearly with height shifts $Q$ by a constant, which acts like a small change of $1/L$. The accompanying change of $W$ is not included in these values. Thermal diffusion is also left out. Surface migration over $\lambda=1$ µm adds $\lambda^2E''=6\lambda^2E/x^2$, below 0.01\% of $E$ at 300 µm.

A stripe of half-length $b$ is a row of point sources, each with far response proportional to $r^{-3}$. For $H\to\infty$, integrating along the row multiplies the mid-stripe tail by $b/\sqrt{b^2+x^2}$, which is 0.98 at 1000 µm for a 10 mm stripe. A finite layer screens the far ends of the row: with $H=5000$ µm the factor is 0.99.

A neighbouring stripe also changes the result. Put a second, equal stripe 600 µm away, centre to centre. Each raises the other's source by about $C/(600\ \text{µm})^2=0.6\%$, which is negligible, but midway the two tails add, and the enhancement rises from 2.6\% to about 5.2\%. In still gas, for a spacing far above $L$ and $a$ but far below $H$, the interaction of two masks falls as the inverse square of the spacing, not exponentially with the length $D/k$.

\section*{Values computed for the example and the checks}
\begin{verbatim}
reaction length D/k = 20 um, stripe width = 100 um
layer thickness H = 5000 um, H/(D/k) = 250
wafer 900 K, gas 400 K, 760 Torr
D = 2.0 cm2/s
n/n_far at mask centre = 4.092
W = 365.6 um (gas grid: 365.7 um)
tail amplitude C = 2327 um2
narrow-stripe estimate L w/pi = 637 um2
wide-stripe estimate w^2/8 = 1250 um2
narrow test, w = 0.001 L: W/w = 1.0025
wide test, w = 100 L: C off w^2/8 by 7.3 %
wide test, w = 1000 L: C off w^2/8 by 1.0 %
Enhancement E in %; x from stripe centre; exp = same total material
x(um)  H=inf   H=5000um(grid)  C/x^2   exp       -E/E'(um)
   70  51.5390  51.5421  47.4934  9.20e+01  30.1
  100  23.7069  23.7053  23.2717  2.05e+01  48.0
  200  5.8127  5.8068  5.8179  1.38e-01  99.8
  300  2.5829  2.5762  2.5857  9.32e-04  150.1
  500  0.9304  0.9231  0.9309  4.23e-08  250.1
 1000  0.2327  0.2253  0.2327  5.87e-19  500.1
 3000  0.0259  0.0194  0.0259  2.19e-62  1500.0
largest grid-formula deviation = 0.60 %
local exponent at 300 um = 1.999
local exponent at 2000 um = 2.000
excess on open surface / w = 1.00000
share beyond 300 um, H=inf: 15.51 %
share beyond 300 um, H=5000 um: 14.09 %
share by 2C/(X w) at 300 um: 15.51 %
share beyond 300 um, exponential: 3.7e-04 %
Final decay length: H/L, grid (um), formula (um)
  0.500  5.45  5.44
  2.356  20.01  20.00
  20.000  133.70  133.64
  250.000  1598.71  1597.92
thick-layer estimate (H+L)/pi = 1597.9 um
Neglected effects
flow 0.2 m/s, shear = 40 1/s
x = 300 um: layer factor = 0.9970
  cross-flow Peclet number = 0.018
  temperature drop/T = 3.3 %, D (T^1.75): 5.8 %
  length factor (10 mm stripe) = 0.9982
  migration (1 um) change = 6.7e-03 %
x = 1000 um: layer factor = 0.9677
  cross-flow Peclet number = 0.200
  temperature drop/T = 11.1 %, D (T^1.75): 18.6 %
  length factor (10 mm stripe) = 0.9806
  migration (1 um) change = 6.0e-04 %
k = 10.0 m/s, mean molecular speed = 473 m/s
sticking probability = 0.081
free path 3D/speed = 1.27 um, over L = 0.063
\end{verbatim}
